# Third-neighbour rule for an As–V pair in Si, and where exchange breaks it

## Conventions and model

- One As atom at the origin and one vacancy, in one fixed charge state. Vacancies are dilute. Formation and jump entropies are set to zero.
- First neighbours: $\mathbf d_a$, $a=1\dots4$, bond length $d$, $\sum_a\mathbf d_a=0$.
- Second neighbours: $\mathbf d_a-\mathbf d_b$ with $a\ne b$. Each is bonded to one first neighbour, $\mathbf d_a$.
- Third neighbours: $\mathbf d_a+\mathbf d_c-\mathbf d_b$ with $a,b,c$ distinct. Each is bonded to two second neighbours, $\mathbf d_a-\mathbf d_b$ and $\mathbf d_c-\mathbf d_b$.
- Binding energy $E_{bk}>0$: energy gained when a distant vacancy moves to neighbour shell $k$. A given site of that shell is vacant with probability $P_k=e^{-(H^f-E_{bk})/kT}$.
- Vacancy jump from a site in shell $i$ to a given site in shell $j$: $w_{ij}=\nu\,e^{-[H^m+(E_{bi}-E_{bj})/2]/kT}$.
- As–vacancy exchange: $w_x=\nu\,e^{-H_x/kT}$, with the same $\nu$.
- Vacancy jumps to sites other than these three shells are left out.

Assumed parameters of the model pair: $H^f=$ 3.6 eV, $H^m=$ 0.4 eV, $E_{b1}=$ 1.2 eV, $E_{b2}=$ 0.6 eV, $E_{b3}=$ 0.3 eV, $H_x=$ 1.5 eV. Temperature: 1300 K. The results below belong to this model.

**Why the third neighbour matters.** Exchange alone moves As back and forth between two sites. For net motion the vacancy must reach a different first neighbour. A second neighbour leads back to the same first neighbour, so the path is $1\to2\to3\to2'\to1'$. With the As site it closes a six-membered ring.

## Wrong attempt

> **This attempt is wrong.**
>
> 1. Net motion needs the ring path through a third neighbour.
> 2. The vacancy and As exchange many times per circuit, so exchange never limits the rate.
> 3. The highest saddle of the vacancy path then sets the activation energy. It lies between shells 2 and 3, since $E_{b1}>E_{b3}$:
> $$Q_A=H^f+H^m-\tfrac12(E_{b2}+E_{b3}).$$
> 4. Wrong answer for the model pair: $Q_A=$ 3.55 eV.

## Symptom

Let $H_x\to\infty$. Then $w_x\to0$ and As cannot leave its site, so $D_A\to0$. The attempt's answer does not contain $H_x$ and still predicts diffusion.

## Faulty line

Line 2. Fast exchange is a condition on $H_x$, and the attempt never checked it. Line 1 stands. Line 3 finds the highest saddle among the vacancy jumps, but leaves out the exchange saddle.

## Mended derivation

**Step 1: correlation.** As makes $4P_1w_x$ exchanges per unit time, each of length $d$:
$$D_A=\tfrac16\,d^2\,(4P_1w_x)\,f=\tfrac23\,d^2P_1w_xf .$$

After a jump $\mathbf r$ the vacancy sits at $-\mathbf r$ from As. Let $s$ be the probability that the next exchange occurs from this site, minus that for one given other first neighbour. The other three neighbour vectors sum to $+\mathbf r$, so the mean next jump is $-s\,\mathbf r$. Summing the correlations over all later jumps,
$$f=1+2\sum_{k=1}^{\infty}(-s)^k=\frac{1-s}{1+s}.$$

**Step 2: competition at the first neighbour.** Let $w_r$ be the total rate of excursions that end at a different first neighbour. By symmetry the three others are equally likely. Solving the four-site walk with exchange as the exit gives
$$s=\frac{w_x}{w_x+\frac43w_r},\qquad \frac1{f\,w_x}=\frac1{w_x}+\frac3{2w_r}.$$

**Step 3: the ring excursion.** A first neighbour has three bonds to second neighbours, so excursions start at rate $3w_{12}$. For fixed $b$, the three second neighbours $\mathbf d_a-\mathbf d_b$ are linked in a closed loop by three third neighbours. A vacancy on a third neighbour returns to either adjoining second neighbour with probability $\frac12$. Solving this loop with exits at rate $w_{21}$ gives the probability $q$ of ending at a different first neighbour:
$$q=\frac{2w_{23}}{2w_{21}+3w_{23}},\qquad w_r=3w_{12}\,q .$$
Hence
$$\frac1{f\,w_x}=\frac1{w_x}+\frac3{4w_{12}}+\frac{w_{21}}{2w_{12}w_{23}} .$$
Exchange, the 1–2 jump and the 2–3 jump act as resistances in series.

**Step 4: energies.** Detailed balance, $P_1w_{12}=P_2w_{21}$, turns the last term into a flux over the 2–3 saddle. Define
$$Q_x=H^f-E_{b1}+H_x,$$
$$Q_{12}=H^f+H^m-\tfrac12(E_{b1}+E_{b2}),$$
$$Q_{23}=H^f+H^m-\tfrac12(E_{b2}+E_{b3}).$$
Then
$$D_A=\frac{\frac23\,d^2\nu}{e^{Q_x/kT}+\frac34e^{Q_{12}/kT}+\frac12e^{Q_{23}/kT}} .$$

**Step 5: activation energy.** With $Q_A=-\,d\ln D_A/d(1/kT)$,
$$Q_A=\frac{Q_xe^{Q_x/kT}+\frac34Q_{12}e^{Q_{12}/kT}+\frac12Q_{23}e^{Q_{23}/kT}}{e^{Q_x/kT}+\frac34e^{Q_{12}/kT}+\frac12e^{Q_{23}/kT}} .$$
As $T\to0$ the largest of the three energies wins. For $E_{b1}>E_{b3}$, $Q_{12}<Q_{23}$, which leaves two cases:

- **Fast exchange**, $H_x<H^m+E_{b1}-\frac12(E_{b2}+E_{b3})$: $Q_A\to Q_{23}$. This is the third-neighbour rule. The limiting value does not contain $E_{b1}$.
- **Slow exchange**, $H_x$ above that threshold: $Q_A\to Q_x=H^f-E_{b1}+H_x$. At fixed $H_x$, stronger first-neighbour binding now lowers $Q_A$ one for one.

## Size of the error

The threshold for the model pair is $H_x=$ 1.15 eV. The assumed barrier of 1.5 eV lies above it, so exchange has the highest saddle.

The rule keeps the last term of the denominator alone: $D_{\rm rule}=\frac43d^2\nu\,e^{-Q_{23}/kT}$. Its overestimate is
$$\frac{D_{\rm rule}}{D_A}=1+2e^{(Q_x-Q_{23})/kT}+\tfrac32e^{(Q_{12}-Q_{23})/kT}.$$

For comparison, the second row of the table takes an assumed lower barrier and keeps every other parameter.

| $H_x$ (eV) | $Q_x$ (eV) | $Q_{23}$ (eV) | $Q_A$ at 1300 K (eV) | $D_{\rm rule}/D_A$ |
|---|---|---|---|---|
| 1.5 | 3.90 | 3.55 | 3.89 | 46.5 |
| 0.6 | 3.00 | 3.55 | 3.53 | 1.04 |

In the first row:

- The wrong attempt puts the activation energy too low by 0.342 eV.
- It puts $D_A$ too high by a factor of 46.5.
- At equal anneal time it puts the diffusion length $2\sqrt{D_At}$ too high by a factor of 6.82.

In the second row exchange lies below the threshold, and the rule's $D_A$ is less than a tenth too high.

**Check before using the rule:** compare $Q_x$ with $Q_{23}$. The first-neighbour binding energy drops out of the limiting $Q_A$ after $Q_{23}$ has proved the larger.